# Debugging a numerical check: Why near-field heat transfer can exceed the blackbody limit

```python
"""
Result under test: radiation between two passive plates across a vacuum gap is
  q = int dw/(2 pi) [Theta(w,T1)-Theta(w,T2)] sum_pol int d2k/(2 pi)^2 tau,
with 0 <= tau <= 1. Propagating waves (k < w/c) never exceed the blackbody flux;
evanescent waves (k > w/c) can add to it, with heat still going from hot to cold.
Symbols: w angular frequency, k wavevector along the plates, kz normal vacuum
wavevector, kappa its imaginary value, tau transmission of one channel,
Theta thermal energy of a mode without its zero-point part, r reflection amplitude.
The plates are modelled by one phonon oscillator with rough NiO-like parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import spence

HBAR, KB, C, EV = const.hbar, const.k, const.c, const.e
T_HOT, T_COLD = 350.0, 300.0
NM = 1e-9
# high-frequency permittivity, TO energy, LO energy, damping (energies in eV)
NIO = (5.7, 0.050, 0.072, 0.002)
VACUUM = (1.0, 0.050, 0.050, 0.002)


def permittivity(energy, material):
    eps_inf, e_to, e_lo, damping = material
    common = -energy**2 - 1j * damping * energy
    return eps_inf * (e_lo**2 + common) / (e_to**2 + common)


def panel_nodes(edges, count):
    x, w = np.polynomial.legendre.leggauss(count)
    edges = np.asarray(edges)
    half = np.diff(edges) / 2
    middle = (edges[1:] + edges[:-1]) / 2
    return ((middle[:, None] + half[:, None] * x).ravel(),
            (half[:, None] * w).ravel())


def reflection(eps, k0, kz, pol):
    kz_solid = np.sqrt((eps - 1) * k0**2 + kz**2 + 0j)
    factor = eps if pol == "p" else 1.0
    return (factor * kz - kz_solid) / (factor * kz + kz_solid)


def transmission(eps1, eps2, k0, normal, gap, pol, evanescent):
    """normal is kz for propagating waves and kappa for evanescent waves."""
    kz = 1j * normal if evanescent else normal + 0j
    r1 = reflection(eps1, k0, kz, pol)
    r2 = reflection(eps2, k0, kz, pol)
    denominator = abs(1 - r1 * r2 * np.exp(2j * kz * gap))**2
    if evanescent:
        return 4 * r1.imag * r2.imag * np.exp(-2 * normal * gap) / denominator
    return (1 - abs(r1)**2) * (1 - abs(r2)**2) / denominator


def mode_energy(energy, temperature):
    return energy * EV / np.expm1(energy * EV / (KB * temperature))


def frequency_grid(refine=1):
    edges = [1e-5, .03, .044, .050, .058, .066, .070, .072, .08, .12, .3, .95]
    energy, weight = panel_nodes(edges, 24 * refine)
    thermal = mode_energy(energy, T_HOT) - mode_energy(energy, T_COLD)
    return energy, weight * EV / HBAR / (2 * np.pi) * thermal


def kappa_grid(gap, refine=1):
    log_x, weight = panel_nodes(np.linspace(np.log(1e-6), np.log(25), 11),
                                30 * refine)
    kappa = np.exp(log_x) / gap
    return kappa, weight * kappa


def flux_parts(gap, hot=NIO, cold=NIO, refine=1):
    """Contributions of each frequency node in W/m2."""
    energy, thermal_weight = frequency_grid(refine)
    k0 = (energy * EV / (HBAR * C))[:, None]
    eps1 = permittivity(energy, hot)[:, None]
    eps2 = permittivity(energy, cold)[:, None]
    x, wx = panel_nodes(np.linspace(0, 1, 5), 40 * refine)
    kappa, wk = kappa_grid(gap, refine)
    parts = {"prop": 0.0}
    for pol in "sp":
        tau = transmission(eps1, eps2, k0, k0 * x, gap, pol, False)
        density = (tau * k0**2 * x * wx).sum(axis=1) / (2 * np.pi)
        parts["prop"] = parts["prop"] + thermal_weight * density
        tau = transmission(eps1, eps2, k0, kappa[None, :], gap, pol, True)
        density = (tau * kappa * wk).sum(axis=1) / (2 * np.pi)
        parts[pol] = thermal_weight * density
    return parts


def total_flux(gap, hot=NIO, cold=NIO, refine=1):
    return sum(v.sum() for v in flux_parts(gap, hot, cold, refine).values())


def source_transmission(eps_source, eps_sink, k, gap, pol):
    """Thermal current sheets at all depths; lengths are in units of c/w.
    First-order Maxwell equations are propagated without reflection amplitudes."""
    def medium(eps):
        q = np.sqrt(eps - k**2 + 0j)
        if pol == "p":      # state is (Ex, Hy)
            upper, lower = 1j * q**2 / eps, 1j * eps
        else:               # state is (Ey, Hx)
            upper, lower = -1j, -1j * q**2
        return np.array([[0, upper], [lower, 0]]), 1j * q / upper, q

    matrix_source, ratio_source, q_source = medium(eps_source)
    matrix_gap, _, _ = medium(1.0 + 0j)
    _, ratio_sink, _ = medium(eps_sink)
    at_source_surface = expm(-matrix_gap * gap) @ np.array([1, ratio_sink])
    if pol == "p":
        jumps = [np.array([0, -1]), np.array([k / eps_source, 0])]
        sign = 1
    else:
        jumps, sign = [np.array([0, 1])], -1
    depths, weights = panel_nodes([0, 15 / q_source.imag], 40)
    power = 0.0
    for depth, weight in zip(depths, weights):
        above = expm(-matrix_source * depth) @ at_source_surface
        system = np.array([[above[0], -1], [above[1], ratio_source]])
        for jump in jumps:
            amplitude = np.linalg.solve(system, jump.astype(complex))[0]
            power += weight * sign * abs(amplitude)**2 * ratio_sink.real
    return 4 * eps_source.imag * power


# Source calculation against the reflection formula, for unequal plates.
e_surface = np.sqrt((NIO[0] * NIO[2]**2 + NIO[1]**2) / (NIO[0] + 1))
eps_surface = permittivity(e_surface, NIO)
assert abs(eps_surface.real + 1) < 0.05
k0_surface = e_surface * EV / (HBAR * C)
other = (5.7, 0.048, 0.070, 0.004)
eps_other = permittivity(e_surface, other)
scaled_gap = k0_surface * 100 * NM
source_error, reciprocity_error = 0.0, 0.0
for k in (0.6, 1.5, 20.0):
    for pol in "sp":
        forward = source_transmission(eps_surface, eps_other, k, scaled_gap, pol)
        backward = source_transmission(eps_other, eps_surface, k, scaled_gap, pol)
        formula = transmission(eps_surface, eps_other, 1.0,
                               np.sqrt(abs(1 - k**2)), scaled_gap, pol, k > 1)
        source_error = max(source_error, abs(forward / formula - 1))
        reciprocity_error = max(reciprocity_error, abs(forward / backward - 1))
assert source_error < 1e-6 and reciprocity_error < 1e-6

# Algebra behind the upper bounds.
ar, ai, br, bi = sp.symbols("ar ai br bi", real=True)
a, b = ar + sp.I * ai, br + sp.I * bi
square = lambda z: sp.expand(z * sp.conjugate(z))
assert sp.expand(square(1 - a*b) - 4*ai*bi - square(1 - a*sp.conjugate(b))) == 0
assert sp.expand((1 - ar*br)**2 - (1 - ar**2)*(1 - br**2) - (ar - br)**2) == 0

# Bounds for random passive media.
rng = np.random.default_rng(4)
size = 30000
random_eps = [rng.uniform(-20, 20, size) + 1j * 10**rng.uniform(-3, 1, size)
              for _ in range(2)]
random_gap = 10**rng.uniform(-2, 1, size)
for pol in "sp":
    for evanescent in (False, True):
        normal = (10**rng.uniform(-2, 1.5, size) if evanescent
                  else rng.uniform(0.001, 1, size))
        tau = transmission(*random_eps, 1.0, normal, random_gap, pol, evanescent)
        assert tau.min() > -1e-9 and tau.max() < 1 + 1e-9
        if evanescent:
            for eps in random_eps:
                assert reflection(eps, 1.0, 1j * normal, pol).imag.min() > -1e-9

# Normal flux of evanescent fields from a numerical field derivative.
def evanescent_power(left, right, kappa=1.7, z=0.3, step=1e-5):
    field = lambda s: left * np.exp(-kappa * s) + right * np.exp(kappa * s)
    slope = (field(z + step) - field(z - step)) / (2 * step)
    return (np.conj(field(z)) * slope).imag

left, right = 0.8 + 0.3j, -0.2 + 0.5j
assert abs(evanescent_power(left, 0)) < 1e-8
assert abs(evanescent_power(0, right)) < 1e-8
pair_power = evanescent_power(left, right)
assert abs(pair_power - 2 * 1.7 * (np.conj(left) * right).imag) < 1e-7

# Perfectly black surfaces recover the Stefan-Boltzmann result.
blackbody = const.sigma * (T_HOT**4 - T_COLD**4)
black_parts = flux_parts(100 * NM, VACUUM, VACUUM)
black_count = black_parts["prop"].sum()
assert abs(black_count / blackbody - 1) < 1e-5
assert abs(black_parts["s"].sum() + black_parts["p"].sum()) < 1e-8

# Gap dependence, and convergence of the total flux to 0.3 percent.
# The kappa grid does not follow the kink at kappa = k0*sqrt(Re(eps) - 1), which
# leaves the evanescent s flux about 0.4 percent too high at 10 and 100 nm.
gaps_nm = [10, 30, 100, 300, 1000, 10000]
results = {}
for gap_nm in gaps_nm:
    parts = flux_parts(gap_nm * NM)
    results[gap_nm] = [parts[name].sum() for name in ("prop", "s", "p")]
    assert results[gap_nm][0] < blackbody
for gap_nm in (10, 100, 10000):
    coarse = sum(results[gap_nm])
    fine = total_flux(gap_nm * NM, refine=2)
    assert abs(coarse / fine - 1) < 3e-3
q_main = sum(results[100])
assert q_main > blackbody and sum(results[10000]) < blackbody
crossing = np.exp(brentq(lambda x: total_flux(np.exp(x)) / blackbody - 1,
                         np.log(100 * NM), np.log(10000 * NM), xtol=1e-4))

# Small-gap dilogarithm law against the full retarded integral.
energy, thermal_weight = frequency_grid()
eps = permittivity(energy, NIO)
r_static = (eps - 1) / (eps + 1)
dilog = spence(1 - r_static**2)
density = (r_static.imag * dilog.imag / r_static.real
           / (4 * np.pi * (10 * NM)**2))
q_static = (thermal_weight * density).sum()
# Retardation leaves a small finite remainder at this gap.
assert abs(q_static / results[10][2] - 1) < 0.05
slope = np.log(flux_parts(20 * NM)["p"].sum() / results[10][2]) / np.log(2)
assert abs(slope + 2) < 0.08

# Surface-resonance channels at the main gap.
kappa, wk = kappa_grid(100 * NM)
tau_surface = transmission(eps_surface, eps_surface, k0_surface,
                           kappa, 100 * NM, "p", True)
channel_parts = tau_surface * kappa * wk / (2 * np.pi)
surface_channels = channel_parts.sum()
black_channels = k0_surface**2 / (2 * np.pi)
best = np.argmax(tau_surface)
best_k_ratio = np.hypot(kappa[best], k0_surface) / k0_surface
cumulative = np.cumsum(channel_parts) / surface_channels
k_95 = np.hypot(np.interp(0.95, cumulative, kappa), k0_surface)
main_parts = flux_parts(100 * NM)
band = (energy > NIO[1]) & (energy < NIO[2])
band_fraction = main_parts["p"][band].sum() / main_parts["p"].sum()
assert surface_channels > black_channels and tau_surface[best] > 0.99
entropy_rate = q_main * (1 / T_COLD - 1 / T_HOT)
assert entropy_rate > 0

# Sizes of neglected effects, using rough material and apparatus values.
def change(hot, cold):
    return 100 * (total_flux(100 * NM, hot, cold) / q_main - 1)

half_damping = (NIO[0], NIO[1], NIO[2], NIO[3] / 2)
double_damping = (NIO[0], NIO[1], NIO[2], NIO[3] * 2)
softened = (NIO[0], NIO[1] * 0.99, NIO[2] * 0.99, NIO[3])
shifted_to = (NIO[0], NIO[1] + 0.002, NIO[2], NIO[3])
damping_low = change(half_damping, half_damping)
damping_high = change(double_damping, double_damping)
detuning = change(softened, NIO)
to_shift = change(shifted_to, shifted_to)
uneven = 100 * ((total_flux(90 * NM) + total_flux(110 * NM)) / (2*q_main) - 1)

pressure_torr = 1e-5
mass_n2 = 28 * const.atomic_mass
mean_translation = (quad(lambda v: v**5 / 2 * np.exp(-v*v / 2), 0, 15)[0]
                    / quad(lambda v: v**3 * np.exp(-v*v / 2), 0, 15)[0])
assert abs(mean_translation - 2) < 1e-8
impact_rate = (pressure_torr * const.torr
               / np.sqrt(2 * np.pi * mass_n2 * KB * T_COLD))
q_gas = impact_rate * (mean_translation + 1) * KB * (T_HOT - T_COLD)
plate_mm, conductivity = 0.5, 20.0
plate_drop = q_main * plate_mm * 1e-3 / conductivity
lattice_nm = 0.42
zone_fraction = k_95 / (np.pi / (lattice_nm * NM))

print(f"Hot, cold temperature: {T_HOT:.0f}, {T_COLD:.0f} K")
print(f"Rough NiO high-frequency permittivity: {NIO[0]:.1f}")
print(f"Rough TO, LO, damping: {NIO[1]:.3f}, {NIO[2]:.3f}, {NIO[3]:.3f} eV")
print(f"Blackbody net flux: {blackbody:.2f} W/m2")
print(f"Flux from counted black channels: {black_count:.2f} W/m2")
print("Gap nm | propagating | evanescent s (approx.) | evanescent p | total (W/m2) | ratio")
for gap_nm, values in results.items():
    q = sum(values)
    print(f"{gap_nm:5d} | {values[0]:.2f} | {values[1]:.2f} | {values[2]:.2f}"
          f" | {q:.2f} | {q / blackbody:.3f}")
print(f"Gap where total equals blackbody: {crossing / NM:.0f} nm")
print(f"Small-gap p flux at 10 nm, static law: {q_static:.1f} W/m2")
print(f"Log slope of p flux, 10 to 20 nm: {slope:.4f}")
print(f"Surface resonance energy: {e_surface:.5f} eV")
print(f"Permittivity there: {eps_surface.real:.3f} + {eps_surface.imag:.3f} i")
print(f"Vacuum wavevector there: {k0_surface * 1e-6:.4f} 1/um")
print(f"Blackbody channel density there: {black_channels * 1e-12:.5f} 1/um2")
print(f"Evanescent p channels there, 100 nm: {surface_channels*1e-12:.3f} 1/um2")
print(f"Ratio of these channel densities: {surface_channels/black_channels:.1f}")
print(f"Largest sampled tau there: {tau_surface[best]:.5f}")
print(f"k/(w/c) at that tau: {best_k_ratio:.2f}")
print(f"p evanescent flux between TO and LO: {100 * band_fraction:.1f} percent")
print(f"Entropy production at 100 nm: {entropy_rate:.4f} W/(m2 K)")
print(f"Largest relative source-test error: {source_error:.1e}")
print(f"Largest relative reciprocity error: {reciprocity_error:.1e}")
print("Neglected effects at 100 nm:")
print(f"Damping halved, flux change: {damping_low:.2f} percent")
print(f"Damping doubled, flux change: {damping_high:.2f} percent")
print(f"Hot phonons softened 1 percent, flux change: {detuning:.2f} percent")
print(f"TO raised 0.002 eV in both, flux change: {to_shift:.2f} percent")
print(f"Half area at 90, half at 110 nm, change: {uneven:.2f} percent")
print(f"Residual nitrogen pressure: {pressure_torr:.1e} Torr")
print(f"Gas conduction estimate: {q_gas:.4f} W/m2")
print(f"Rough plate thickness: {plate_mm:.1f} mm")
print(f"Rough thermal conductivity: {conductivity:.0f} W/(m K)")
print(f"Temperature drop in one plate: {plate_drop:.4f} K")
print(f"Rough lattice constant: {lattice_nm:.2f} nm")
print(f"Approximate k containing 95 percent of resonance channels: {k_95*NM:.4f} 1/nm")
print(f"That k divided by pi/lattice constant: {zone_fraction:.5f}")
print("PASS")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 190, in <module>
    assert abs(black_parts["s"].sum() + black_parts["p"].sum()) < 1e-8
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was numerical. The black reference plate had its permittivity computed as a quotient of two equal complex numbers, which rounding could leave with a tiny negative imaginary part. For evanescent waves that selected the growing square root in place of the decaying one, giving a false tunnelling flux. The permittivity is now written in an algebraically equal form that gives exactly 1 when the TO and LO energies coincide; no test, tolerance or case is changed.

The change:

```diff
@@ -26,7 +26,8 @@
 
 def permittivity(energy, material):
+    """This form is exactly eps_inf when the TO and LO energies coincide."""
     eps_inf, e_to, e_lo, damping = material
-    common = -energy**2 - 1j * damping * energy
-    return eps_inf * (e_lo**2 + common) / (e_to**2 + common)
+    resonance = e_to**2 - energy**2 - 1j * damping * energy
+    return eps_inf * (1 + (e_lo**2 - e_to**2) / resonance)
 
 
```

The mended program passes:

```
Hot, cold temperature: 350, 300 K
Rough NiO high-frequency permittivity: 5.7
Rough TO, LO, damping: 0.050, 0.072, 0.002 eV
Blackbody net flux: 391.61 W/m2
Flux from counted black channels: 391.61 W/m2
Gap nm | propagating | evanescent s (approx.) | evanescent p | total (W/m2) | ratio
   10 | 352.65 | 963.43 | 1768359.47 | 1769675.55 | 4518.972
   30 | 352.46 | 940.88 | 197138.94 | 198432.28 | 506.709
  100 | 351.04 | 880.90 | 18274.21 | 19506.15 | 49.810
  300 | 341.26 | 713.75 | 2363.22 | 3418.23 | 8.729
 1000 | 287.00 | 330.28 | 360.17 | 977.45 | 2.496
10000 | 249.75 | 3.40 | 10.32 | 263.47 | 0.673
Gap where total equals blackbody: 2827 nm
Small-gap p flux at 10 nm, static law: 1767544.2 W/m2
Log slope of p flux, 10 to 20 nm: -1.9981
Surface resonance energy: 0.06916 eV
Permittivity there: -0.976 + 0.404 i
Vacuum wavevector there: 0.3505 1/um
Blackbody channel density there: 0.01955 1/um2
Evanescent p channels there, 100 nm: 51.353 1/um2
Ratio of these channel densities: 2626.5
Largest sampled tau there: 0.99821
k/(w/c) at that tau: 44.62
p evanescent flux between TO and LO: 94.0 percent
Entropy production at 100 nm: 9.2886 W/(m2 K)
Largest relative source-test error: 4.9e-14
Largest relative reciprocity error: 1.6e-15
Neglected effects at 100 nm:
Damping halved, flux change: -9.91 percent
Damping doubled, flux change: -2.44 percent
Hot phonons softened 1 percent, flux change: -4.67 percent
TO raised 0.002 eV in both, flux change: -6.92 percent
Half area at 90, half at 110 nm, change: 2.74 percent
Residual nitrogen pressure: 1.0e-05 Torr
Gas conduction estimate: 0.0794 W/m2
Rough plate thickness: 0.5 mm
Rough thermal conductivity: 20 W/(m K)
Temperature drop in one plate: 0.4877 K
Rough lattice constant: 0.42 nm
Approximate k containing 95 percent of resonance channels: 0.0344 1/nm
That k divided by pi/lattice constant: 0.00460
PASS
```
